# Voltage-time dilemma: a three-site model

A resistive memory must keep its state for years and change it in nanoseconds. The model below gives the ratio of the two times for one charged vacancy.

## Premises

- The vacancy, of charge $ze$, hops independently on a line of sites a distance $a$ apart. The barrier $W$ lies midway between sites.
- $f$ is the attempt frequency per direction, and $r(T)=f\,e^{-W/k_BT}$ is the hop rate per direction at zero field.
- A uniform field $E$ changes the barrier to $W\mp zeaE/2$. With $x=zeaE/2k_BT$, the rates along and against the field are $p=re^{x}$ and $q=re^{-x}$.
- The state counts as changed when the vacancy is first displaced by $L=Na$ in either direction. Storage is at $T_s$ without field, writing at $T_w$ with field. Both times are means.

The drift velocity and the zero-field diffusion coefficient are

$$v=a(p-q)=2ar\sinh x,\qquad D=a^2r .$$

## Two hops, solved

$N=2$ is the smallest length for which $L/a$ differs from 1. The vacancy starts at site 0 and stops at $\pm2$, so three sites remain. Their mean times obey

$$(p+q)t_0=1+p\,t_1+q\,t_{-1},$$
$$(p+q)t_1=1+q\,t_0,\qquad (p+q)t_{-1}=1+p\,t_0 .$$

Eliminating $t_{\pm1}$ gives

$$t_0=\frac{2(p+q)}{p^2+q^2}=\frac{2\cosh x}{r\cosh 2x}.$$

At zero field this is $2/r=L^2/2D$. The ratio is therefore

$$\frac{t_\text{store}}{t_\text{write}}=\frac{\cosh 2x}{\cosh x}\,e^{H},\qquad H=\frac{W}{k_B}\left(\frac1{T_s}-\frac1{T_w}\right),$$

with $x$ taken at $T_w$. The attempt frequency has cancelled.

## Any number of hops

For $|j|\le N$, the same equations with $t_{\pm N}=0$ are solved by

$$t_j=\frac{1}{p-q}\left[\frac{N(\cosh 2Nx-e^{-2jx})}{\sinh 2Nx}-j\right].$$

Hence $t_0=(L/v)\tanh Nx$, and

$$\frac{t_\text{store}}{t_\text{write}}=\frac{L\,v(T_w)}{2D(T_s)}\coth Nx .$$

$N=2$ returns the three-site result. For $e^{-2x}\ll1$,

$$\ln\frac{t_\text{store}}{t_\text{write}}\approx\ln\frac{L}{2a}+x+H .$$

Defining the storage time as $L^2/D$ instead would double the ratio.

## Numbers

The target is 10 years (of 365.25 days) over 10 ns, a total logarithm of 38.0. Length, field and heating share it.

The model system is styled on rutile TiO₂. Its assumed parameters are $W$ = 1.1 eV, $z$ = 2 and hops along $c$, with $a=c$ = 2.95889 Å (listed by Burdett 1987). Ten hops then span 2.96 nm. Storage is at 300 K; the write temperatures above this are assumed.

| $T_w$ (K) | $H$ | $x$, two hops | $x$, ten hops | $E$, ten hops (V/nm) |
|---|---|---|---|---|
| 300 | 0 | 38.0 | 36.4 | 3.18 |
| 600 | 21.3 | 16.7 | 15.1 | 2.64 |
| 900 | 28.4 | 9.62 | 8.01 | 2.10 |

Ten hops need less $x$ by $\ln5$, the length term. Heating lowers the required field, and $W-zeaE/2$ stays positive in every row. At 900 K the voltage across the ten hops is 6.22 V.

## Ratio and absolute times

The right ratio does not ensure the right times. With an assumed $f$ of 10¹³ s⁻¹, ten hops give

$$t_\text{store}=\frac{N^2}{2r(T_s)},$$

which is 0.478 years. The tabulated fields then write in 0.478 ns. Storage for 10 years at the same $f$ requires

$$W=k_BT_s\ln\frac{2f\,t_\text{store}}{N^2},$$

or 1.18 eV. $H$ and the write field must then be recalculated with this barrier.